**Frequency-box error of DMFT magnetic susceptibilities and its removal**

The program solves DMFT for the half-filled square-lattice Hubbard model ($U=6t$, $T=0.6t$, exact diagonalization with three bath sites) and computes the static response matrix $X^{\nu\nu'}=\delta G_\uparrow(\nu)/\delta h(\nu')$ in boxes $-N\le n<N$ up to $N=48$, with $X^{-1}=X_0^{-1}+T\Gamma$ and $\chi=T\sum X$. With $b=T\sum_{\rm out}X_0\approx\beta/2\pi^2N$ the bubble outside the box, the results are $\Gamma^{\rm box}=\Gamma-U^2b/(1-Ub)+O(N^{-3})$ at fixed frequencies (the remainder is larger, about $N^{-2}$, at the box corners), $\chi-\chi^{\rm box}\approx b(1+2U\chi)$ and $\chi=\chi^{\rm box}/(1-Ub)^2+b/(1-Ub)+O(N^{-3})$. It asserts the Wick limit at $U=0$, the symmetry and reality of $X$, corrected row sums against a finite-difference $dG/dh$, and the $1/N$ coefficients for the impurity sum, the vertex and the lattice sums. It asserts the high-frequency form of $\Gamma$ against Lehmann values of $\chi_d$, $\chi_m$, $\chi_{pp}$, and convergence orders near 1 before and near 3 after correction. It also asserts agreement within 1 % between the corrected $\chi_q$ at $q=(0,0)$, $(\pi,\pi)$ and self-consistent DMFT in a uniform or staggered field. The output shows relative deviations from the finite-field values below $10^{-5}$ after correction and of 2.2 to 2.6 % for the plain $N=48$ box, with $\chi_{(\pi,\pi)}=1.3246/t$.

## Verification by program

```python
# DMFT static magnetic susceptibility of the half-filled square-lattice Hubbard model from the
# local Bethe-Salpeter equation X^-1 = X0^-1 + T*Gamma in a box nu_n, -N <= n < N (energies in t).
# X[nu,nu'] = dG_up(nu)/dh(nu'), chi = T*sum X, X0 = -G^2, X0_q = -<G_k G_k+q>,
# b = T*sum_{outside box} X0 ~ beta/(2 pi^2 N).  Claims under test:
#  Gamma_box = Gamma - U^2 b/(1-U b) + O(N^-3) at fixed nu, nu' (about N^-2 at the box corners);
#  in-box X_q built from Gamma_box is good to N^-3;
#  chi - chi_box ~ b (1+2 U chi);  chi = chi_box/(1-U b)^2 + b/(1-U b) + O(N^-3);
#  Gamma -> -U + U^2/2 (chi_d-chi_m)(nu-nu') + U^2 chi_pp(nu+nu').
# References: Lehmann sums, finite differences, and DMFT solved in a finite magnetic field.
import itertools
import numpy as np
from scipy.optimize import least_squares
from scipy.special import polygamma

U, T = 6.0, 0.6
beta = 1.0 / T
NS = 4  # impurity + three bath sites


def jordan_wigner(l):
    m = np.eye(1)
    for s in range(NS):
        f = np.diag([1., -1.]) if s < l else (np.array([[0., 1.], [0., 0.]]) if s == l else np.eye(2))
        m = np.kron(m, f)
    return m


c = [jordan_wigner(l) for l in range(NS)]
num = [x.T @ x for x in c]
hop = [c[0].T @ x + x.T @ c[0] for x in c]
count = np.rint(np.diag(sum(num))).astype(int)
idx = [np.where(count == n)[0] for n in range(NS + 1)]
n0 = np.diag(num[0])


class Impurity:
    """ED; p = (3 bath levels, 3 couplings) for spin up, particle-hole mirrored for spin down."""

    def __init__(self, p, h, u):
        one = lambda ed, s: ed * num[0] + sum(s * p[l] * num[l + 1] + p[3 + l] * hop[l + 1] for l in range(3))
        hu, hd = one(-u / 2 - h, 1), one(-u / 2 + h, -1)
        self.E, self.W, self.nu_, self.nd_, self.cu, self.cd = {}, {}, {}, {}, {}, {}
        for a, b in itertools.product(range(NS + 1), repeat=2):
            ia, ib = idx[a], idx[b]
            ou, od = np.kron(n0[ia], np.ones(len(ib))), np.kron(np.ones(len(ia)), n0[ib])
            H = (np.kron(hu[np.ix_(ia, ia)], np.eye(len(ib))) + np.kron(np.eye(len(ia)), hd[np.ix_(ib, ib)])
                 + np.diag(u * ou * od))
            self.E[a, b], self.W[a, b] = np.linalg.eigh(H)
            self.nu_[a, b], self.nd_[a, b] = ou, od
        e0 = min(e.min() for e in self.E.values())
        self.E = {s: e - e0 for s, e in self.E.items()}
        self.Z = sum(np.exp(-beta * e).sum() for e in self.E.values())
        self.w = {s: np.exp(-beta * e) / self.Z for s, e in self.E.items()}
        for a, b in self.E:
            if a > 0:
                m = np.kron(c[0][np.ix_(idx[a - 1], idx[a])], np.eye(len(idx[b])))
                self.cu[a, b] = self.W[a - 1, b].T @ m @ self.W[a, b]
            if b > 0:
                m = (-1) ** a * np.kron(np.eye(len(idx[a])), c[0][np.ix_(idx[b - 1], idx[b])])
                self.cd[a, b] = self.W[a, b - 1].T @ m @ self.W[a, b]

    def green_up(self, nu):
        g = np.zeros(len(nu), complex)
        for (a, b), m in self.cu.items():
            si, sj = (a - 1, b), (a, b)
            res = (m ** 2 * (self.w[si][:, None] + self.w[sj][None, :])).ravel()
            pole = (self.E[sj][None, :] - self.E[si][:, None]).ravel()
            g += (1.0 / (1j * nu[:, None] - pole[None, :])) @ res
        return g

    def average(self, su, sd):
        return sum(self.w[s] @ ((self.W[s] ** 2).T @ (su * self.nu_[s] + sd * self.nd_[s])) for s in self.E)

    def divided(self, si, sk):  # first divided difference of exp(-beta E)/Z
        ei, ek = self.E[si][:, None], self.E[sk][None, :]
        x = beta * (ei - ek) / 2
        small = abs(x) < 1e-8
        return -beta * np.exp(-beta * (ei + ek) / 2) * np.where(small, 1, np.sinh(x) / np.where(small, 1, x)) / self.Z

    def boson(self, blocks, nw):
        out = np.zeros(nw)
        om = 2 * np.pi * T * np.arange(1, nw)
        for m, si, sk in blocks:
            de = (self.E[sk][None, :] - self.E[si][:, None]).ravel()
            dw = (m ** 2 * (self.w[si][:, None] - self.w[sk][None, :])).ravel()
            out[0] -= (m ** 2 * self.divided(si, sk)).sum()
            out[1:] += (1.0 / (de[None, :] ** 2 + om[:, None] ** 2)) @ (dw * de)
        return out

    def op(self, k, s):  # <s| O_k |right>, O = c_up^+, c_dn, c_dn^+, c_up
        a, b = s
        right = [(a - 1, b), (a, b + 1), (a, b - 1), (a + 1, b)][k]
        if right not in self.E:
            return None, None
        m = self.cu[s].T if k == 0 else self.cd[right] if k == 1 else self.cd[s].T if k == 2 else self.cu[right]
        return np.ascontiguousarray(m, dtype=complex), right


def generalized_chi(imp, N):
    """X = <c+_up(nu) c_dn(nu) c+_dn(nu') c_up(nu')> as a Lehmann sum over all 24 orderings."""
    n = np.arange(-N, N)
    nu, r, M = (2 * n + 1) * np.pi * T, np.arange(2 * N), 2 * N
    sg, var = (-1, 1, -1, 1), (0, 0, 1, 1)
    om = 2 * np.pi * T * np.arange(-M, M)
    X = np.zeros((M, M), complex)
    for si, Ei in imp.E.items():
        for pair in itertools.combinations(range(4), 2):
            rest = tuple(k for k in range(4) if k not in pair)
            left, right = [], []
            for A, B in (pair, pair[::-1]):
                MA, sj = imp.op(A, si)
                if sj is None:
                    continue
                MB, s2 = imp.op(B, sj)
                if s2 is None:
                    continue
                sk = s2
                x1 = imp.E[sj][None, :] - 1j * sg[A] * nu[:, None]
                Ai = MA[None] / (Ei[None, :, None] - x1[:, None, :])
                Bk = MB[None] / (imp.E[sk][None, None, :] - x1[:, :, None])
                left.append((A, B) + tuple(z.reshape(M, -1) for z in (Ai @ MB, MA @ Bk, Ai @ Bk)))
            if not left:
                continue
            Ek = imp.E[sk]
            for C, D in (rest, rest[::-1]):
                MC, sl = imp.op(C, sk)
                if sl is None:
                    continue
                MD = imp.op(D, sl)[0]
                x3 = imp.E[sl][None, :] + 1j * sg[D] * nu[:, None]
                Ck = MC[None] / (Ek[None, :, None] - x3[:, None, :])
                Di = MD[None] / (Ei[None, None, :] - x3[:, :, None])
                right.append((C, D) + tuple(z.transpose(0, 2, 1).reshape(M, -1) for z in (MC @ Di, Ck @ MD, Ck @ Di)))
            fd, wp = imp.divided(si, sk).ravel(), np.repeat(imp.w[si], len(Ek))
            static = var[pair[0]] == var[pair[1]]
            if not static:
                sr, sc = sg[pair[0]], sg[pair[1]]
                Wm = sr * n[:, None] + sc * n[None, :] + (sr + sc) // 2 + M
                den = (Ei[:, None] - Ek[None, :]).ravel()[None, :] + 1j * om[:, None]
                den[M] = 1
                K = wp[None, :] / den
                K[M] = 0
                Kc = K if sc > 0 else np.ascontiguousarray(K[::-1])
                start = Wm[:, 0] if sc > 0 else 2 * M - 1 - Wm[:, 0]
                cz = r if sr == -sc else M - 1 - r
            for A, B, Li, Lk, Lik in left:
                P1, P2 = Lk * fd - Lik * wp, Li * wp
                for C, D, Ri, Rk, Rik in right:
                    perm = (A, B, C, D)
                    sign = (-1) ** sum(perm[i] > perm[j] for i in range(4) for j in range(i + 1, 4))
                    if static:
                        t = 0.5 * (P1 @ Rk.T - P2 @ Rik.T)
                        t = t if var[A] == 0 else t.T
                    else:
                        if var[A] == var[D]:
                            S = (Li * Ri) @ K.T
                            t = S[r[:, None], Wm] if var[A] == 0 else S[r[None, :], Wm]
                        else:
                            row, col = (Li, Ri) if var[A] == 0 else (Ri, Li)
                            t = np.zeros((M, M), complex)
                            for i in range(N, M):
                                t[i] = (col * Kc[start[i]:start[i] + M]) @ row[i]
                        ia, ib = (r if var[A] == 0 else cz), (r if var[D] == 0 else cz)
                        t[r, cz] += 0.5 * (P1[ia] * Rk[ib] - P2[ia] * Rik[ib]).sum(axis=1)
                    X -= T * sign * t
    X[:N] = np.conj(X[N:][::-1, ::-1])
    return X


L = 32
kx, ky = (z.ravel() for z in np.meshgrid(2 * np.pi * np.arange(L) / L, 2 * np.pi * np.arange(L) / L))
band = lambda qx, qy: -2 * (np.cos(kx + qx) + np.cos(ky + qy))
eps = band(0, 0)
hyb = lambda p, nu: (p[3:] ** 2 / (1j * nu[:, None] - p[:3])).sum(axis=1)
nu_fit = (2 * np.arange(32) + 1) * np.pi * T


def fit(target, p):
    def res(x):
        d = (hyb(x, nu_fit) - target) / nu_fit
        return np.concatenate([d.real, d.imag])

    def jac(x):
        g = 1 / (1j * nu_fit[:, None] - x[:3])
        j = np.hstack([x[3:] ** 2 * g ** 2, 2 * x[3:] * g]) / nu_fit[:, None]
        return np.vstack([j.real, j.imag])
    return least_squares(res, p, jac, method='lm', xtol=1e-14, ftol=1e-14, gtol=1e-14).x


def dmft(p, h, staggered):
    for it in range(90):
        imp = Impurity(p, h, U)
        g = imp.green_up(nu_fit)
        z = 1 / g + hyb(p, nu_fit)
        if staggered:
            zo = -np.conj(z)
            gl = (zo[:, None] / ((z * zo)[:, None] - eps ** 2)).mean(axis=1)
        else:
            gl = (1 / (z[:, None] - eps)).mean(axis=1)
        new = fit(z - 1 / gl, p)
        if h == 0:
            e, v = (new[2] - new[1]) / 2, (abs(new[4]) + abs(new[5])) / 2
            new = np.array([0, -e, e, abs(new[3]), v, v])
        change = abs(hyb(new, nu_fit) - hyb(p, nu_fit)).max()
        p = new
        if change < 2e-9:
            return p, Impurity(p, h, U), abs(g / gl - 1).max()
    raise AssertionError("DMFT loop not converged")


p0, imp, mismatch = dmft(np.array([0, -2.5, 2.5, 1.0, 1.2, 1.2]), 0, False)
assert mismatch < 5e-3
field = 0.002
chi_field = {"(0,0)": dmft(p0, field, False)[1].average(1, -1) / (2 * field),
             "(pi,pi)": dmft(p0, field, True)[1].average(1, -1) / (2 * field)}

# Wick limit of the Lehmann routine
free = Impurity(p0, 0, 0.0)
gf = free.green_up((2 * np.arange(-3, 3) + 1) * np.pi * T)
assert abs(generalized_chi(free, 3) + np.diag(gf ** 2)).max() < 1e-11

NMAX, boxes, MF = 48, (6, 12, 24, 48), 1000
X = generalized_chi(imp, NMAX)
assert abs(X - X.T).max() < 1e-10 and abs(X.imag).max() < 1e-10
X = X.real
nu_long = (2 * np.arange(MF) + 1) * np.pi * T
G = imp.green_up(nu_long)
zeta = 1 / G + hyb(p0, nu_long)
qs = {"(0,0)": (0, 0), "(pi,0)": (np.pi, 0), "(pi,pi)": (np.pi, np.pi)}
X0 = {"imp": -(G ** 2).real}
for name, q in qs.items():
    X0[name] = -(1 / ((zeta[:, None] - eps) * (zeta[:, None] - band(*q)))).mean(axis=1).real
tail = lambda name, N: 2 * T * (X0[name][N:].sum() + polygamma(1, MF + 0.5) / (2 * np.pi * T) ** 2)
inv0 = lambda name, N: np.diag(1 / np.concatenate([X0[name][:N][::-1], X0[name][:N]]))
sub = lambda A, N: A[NMAX - N:NMAX + N, NMAX - N:NMAX + N]
completed = lambda chi, b: chi / (1 - U * b) ** 2 + b / (1 - U * b)
order = lambda f: np.log2((f[24] - f[12]) / (f[48] - f[24]))
lead = beta / (2 * np.pi ** 2)

dens = lambda s: [(imp.W[k].T @ ((imp.nu_[k] + s * imp.nd_[k])[:, None] * imp.W[k]), k, k) for k in imp.E]
chi_m, chi_d = imp.boson(dens(-1), 100) / 2, imp.boson(dens(1), 100) / 2
chi_d[0] -= beta * imp.average(1, 1) ** 2 / 2
chi_pp = imp.boson([(imp.cd[a, b + 1] @ imp.cu[a + 1, b + 1], (a, b), (a + 1, b + 1))
                    for a in range(NS) for b in range(NS)], 100)
assert abs(chi_pp - chi_d).max() < 1e-8

print(f"U = {U} t, T = {T} t, k-grid {L}x{L}, field h = {field} t")
print(f"bath: eps = 0, +-{p0[2]:.5f} t; V0 = {p0[3]:.5f} t, V1 = {p0[4]:.5f} t")
print(f"max |G_imp/G_loc - 1| = {mismatch:.2e}; Im G(nu0) = {G[0].imag:.6f} 1/t")
print(f"beta/(2 pi^2) = {lead:.6f} 1/t")
print(f"Lehmann chi_m(0) = {chi_m[0]:.7f}, chi_d(0) = {chi_d[0]:.7f}, chi_pp(0) = {chi_pp[0]:.7f} 1/t")

# row sums against a finite difference in the impurity field
dh = 1e-4
dG = ((Impurity(p0, dh, U).green_up(nu_long[:4]) - Impurity(p0, -dh, U).green_up(nu_long[:4])) / (2 * dh)).real
rows = X[NMAX:NMAX + 4].sum(axis=1)
rows_c = rows / (1 - U * tail("imp", NMAX))
assert abs(rows_c / dG - 1).max() < 2e-4 and abs(rows / dG - 1).min() > 5e-3
print(f"row sum nu0, N=48: box {rows[0]:.6f}, corrected {rows_c[0]:.6f}, dG/dh {dG[0]:.6f} 1/t^2")

# impurity sums and vertex
gam_box, gam, g00b, g00, eb, ec = {}, {}, {}, {}, {}, {}
for N in boxes:
    b = tail("imp", N)
    gam_box[N] = beta * (np.linalg.inv(sub(X, N)) - inv0("imp", N))
    gam[N] = gam_box[N] + U ** 2 * b / (1 - U * b)
    g00b[N], g00[N] = gam_box[N][N, N], gam[N][N, N]
    cb = T * sub(X, N).sum()
    eb[N], ec[N] = chi_m[0] - cb, chi_m[0] - completed(cb, b)
    print(f"imp N={N}: b {b:.6f}, chi_box {cb:.6f}, err {eb[N]:.3e}, err corrected {ec[N]:.3e} 1/t")
    print(f"imp N={N}: Gamma(nu0,nu0) box {g00b[N]:.6f}, corrected {g00[N]:.6f} t")
pred = lead * (1 + 2 * U * chi_m[0])
print(f"imp: N*err(48) = {48 * eb[48]:.5f}, predicted {pred:.5f} 1/t")
assert abs(48 * eb[48] / pred - 1) < 0.03
o1, o3 = np.log2(eb[24] / eb[48]), np.log2(ec[24] / ec[48])
print(f"imp orders: chi box {o1:.3f}, corrected {o3:.3f}; Gamma box {order(g00b):.3f}, corrected {order(g00):.3f}")
assert 0.9 < o1 < 1.1 and 2.6 < o3 < 3.4 and 0.9 < order(g00b) < 1.15 and 2.6 < order(g00) < 3.4
assert abs((g00b[48] - g00b[24]) / (U ** 2 * lead / 48) - 1) < 0.06

# high-frequency form of the vertex
asym = lambda n, m: -U + U ** 2 / 2 * (chi_d - chi_m)[abs(n - m)] + U ** 2 * chi_pp[abs(n + m + 1)]
el = lambda n, m: gam[48][NMAX + n, NMAX + m]
cols = list(range(25, 36)) + list(range(-36, -25))
dev = max(abs(el(30, m) - asym(30, m)) for m in cols)
for n, m in ((30, 30), (30, -31), (30, 31), (30, 0), (15, 15), (15, 0)):
    print(f"Gamma(n={n},n'={m}) = {el(n, m):.5f} t, asymptote {asym(n, m):.5f} t")
r_diag = (el(15, 15) - asym(15, 15)) / (el(30, 30) - asym(30, 30))
r_low = (el(15, 0) + U) / (el(30, 0) + U)
print(f"max ridge deviation {dev:.4f} t; decay ratios n=15/30: diagonal {r_diag:.3f}, one fast leg {r_low:.3f}")
assert dev < 0.15 and abs(el(30, 30) + U) > 2 and abs(el(30, 0) + U) < 0.1
assert 3 < r_diag < 5 and 3 < r_low < 5

# lattice
for name in qs:
    cb, cc, ct, x00, xt = {}, {}, {}, {}, {}
    for N in boxes:
        Xq = np.linalg.inv(inv0(name, N) + T * gam_box[N])
        Xt = np.linalg.inv(inv0(name, N) + T * sub(gam[48], N))
        cb[N], x00[N], ct[N], xt[N] = T * Xq.sum(), Xq[N, N], T * Xt.sum(), Xt[N, N]
        cc[N] = completed(cb[N], tail(name, N))
        print(f"q={name} N={N}: b {tail(name, N):.6f}, box {cb[N]:.6f}, corrected {cc[N]:.6f}, true-Gamma cut {ct[N]:.6f} 1/t")
    if name not in chi_field:
        continue
    ref = chi_field[name]
    pol = {N: ct[N] / (1 + U * ct[N]) for N in boxes}
    ratio_p = (pol[24] - pol[12]) / (tail(name, 12) - tail(name, 24))
    ratio_c = (cb[48] - cb[24]) / (lead * (1 + 2 * U * ref) / 48)
    print(f"q={name}: finite-field chi {ref:.6f} 1/t; rel. dev. corrected {cc[48] / ref - 1:.2e}, box {cb[48] / ref - 1:.2e}")
    print(f"q={name} orders: box {order(cb):.3f}, corrected {order(cc):.3f}, X_q00 {order(x00):.3f}, cut X_q00 {order(xt):.3f}")
    print(f"q={name}: 1+2U chi {1 + 2 * U * ref:.4f}, (1+U chi)^2 {(1 + U * ref) ** 2:.4f}, ratios {ratio_c:.4f} {ratio_p:.4f}")
    # 1 % tolerance: three bath sites represent the field-induced change of the hybridization only approximately
    assert abs(cc[48] / ref - 1) < 1e-2 and 1 - cb[12] / ref > 0.05 and 1 - cb[48] / ref > 0.012
    assert 0.9 < order(cb) < 1.1 and 2.6 < order(cc) < 3.4 and 2.6 < order(x00) < 3.4
    assert 0.6 < order(xt) < 1.2
    assert abs(ratio_c - 1) < 0.05 and abs(ratio_p - 1) < 0.05
print("no test failed")
```

It prints:

```
U = 6.0 t, T = 0.6 t, k-grid 32x32, field h = 0.002 t
bath: eps = 0, +-3.90723 t; V0 = 1.03765 t, V1 = 1.19895 t
max |G_imp/G_loc - 1| = 1.08e-04; Im G(nu0) = -0.229030 1/t
beta/(2 pi^2) = 0.084434 1/t
Lehmann chi_m(0) = 0.5435154, chi_d(0) = 0.0428611, chi_pp(0) = 0.0428611 1/t
row sum nu0, N=48: box 0.236559, corrected 0.239082, dG/dh 0.239082 1/t^2
imp N=6: b 0.013815, chi_box 0.444399, err 9.912e-02, err corrected 9.184e-05 1/t
imp N=6: Gamma(nu0,nu0) box -13.267598, corrected -12.725310 t
imp N=12: b 0.007003, chi_box 0.492081, err 5.143e-02, err corrected 1.196e-05 1/t
imp N=12: Gamma(nu0,nu0) box -12.986998, corrected -12.723838 t
imp N=24: b 0.003514, chi_box 0.517398, err 2.612e-02, err corrected 1.519e-06 1/t
imp N=24: Gamma(nu0,nu0) box -12.852853, corrected -12.723629 t
imp N=48: b 0.001759, chi_box 0.530366, err 1.315e-02, err corrected 1.914e-07 1/t
imp N=48: Gamma(nu0,nu0) box -12.787584, corrected -12.723602 t
imp: N*err(48) = 0.63115, predicted 0.63513 1/t
imp orders: chi box 0.990, corrected 2.989; Gamma box 1.039, corrected 3.009
Gamma(n=30,n'=30) = -15.01158 t, asymptote -15.01114 t
Gamma(n=30,n'=-31) = -4.45269 t, asymptote -4.45700 t
Gamma(n=30,n'=31) = -6.23231 t, asymptote -6.23333 t
Gamma(n=30,n'=0) = -6.00073 t, asymptote -5.99753 t
Gamma(n=15,n'=15) = -15.01100 t, asymptote -15.00931 t
Gamma(n=15,n'=0) = -6.00310 t, asymptote -5.99083 t
max ridge deviation 0.0043 t; decay ratios n=15/30: diagonal 3.862, one fast leg 4.243
q=(0,0) N=6: b 0.013780, box 0.301441, corrected 0.373253, true-Gamma cut 0.259133 1/t
q=(0,0) N=12: b 0.006998, box 0.335784, corrected 0.373169, true-Gamma cut 0.308528 1/t
q=(0,0) N=24: b 0.003513, box 0.354151, corrected 0.373157, true-Gamma cut 0.338654 1/t
q=(0,0) N=48: b 0.001758, box 0.363583, corrected 0.373155, true-Gamma cut 0.355317 1/t
q=(0,0): finite-field chi 0.373158 1/t; rel. dev. corrected -6.14e-06, box -2.57e-02
q=(0,0) orders: box 0.962, corrected 2.927, X_q00 2.975, cut X_q00 0.855
q=(0,0): 1+2U chi 5.4779, (1+U chi)^2 10.4908, ratios 0.9788 1.0000
q=(pi,0) N=6: b 0.013814, box 0.406020, corrected 0.497788, true-Gamma cut 0.332813 1/t
q=(pi,0) N=12: b 0.007003, box 0.450189, corrected 0.497855, true-Gamma cut 0.402511 1/t
q=(pi,0) N=24: b 0.003514, box 0.473652, corrected 0.497863, true-Gamma cut 0.446334 1/t
q=(pi,0) N=48: b 0.001759, box 0.485674, corrected 0.497864, true-Gamma cut 0.471037 1/t
q=(pi,pi) N=6: b 0.013849, box 1.098971, corrected 1.322280, true-Gamma cut 0.688698 1/t
q=(pi,pi) N=12: b 0.007007, box 1.208560, corrected 1.324288, true-Gamma cut 0.916942 1/t
q=(pi,pi) N=24: b 0.003514, box 1.265843, corrected 1.324555, true-Gamma cut 1.087888 1/t
q=(pi,pi) N=48: b 0.001759, box 1.295044, corrected 1.324589, true-Gamma cut 1.195948 1/t
q=(pi,pi): finite-field chi 1.324577 1/t; rel. dev. corrected 9.12e-06, box -2.23e-02
q=(pi,pi) orders: box 0.972, corrected 2.974, X_q00 2.982, cut X_q00 0.662
q=(pi,pi): 1+2U chi 16.8949, (1+U chi)^2 80.0571, ratios 0.9826 1.0000
no test failed
```
